# Gaussian width of the rupture zone in a Joule-heated filament: a numerical check

```python
"""
Rupture zone of a Joule-heated filament.
Result under test: with T(x) = Tp - dT*(2x/L)^2 the Arrhenius dissolution rate
exp(-Ea/(k T(x))) is near the midpoint a Gaussian of standard deviation
    sigma = L*Tp*sqrt(k/(8*Ea*dT)).
L filament length, x distance from midpoint, T0 end temperature, dT peak rise,
Tp = T0 + dT peak temperature, Ea barrier (eV), k Boltzmann constant (eV/K).
Scaled position u = 2x/L runs from 0 (midpoint) to 1 (electrode).
Lengths are in metres unless a name or label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

k = const.k / const.e
nm = 1e-9
L, r0 = 20 * nm, 3 * nm
T0, dT, Ea = 300.0, 400.0, 1.2
rho, kappa = 4e-6, 20.0            # ohm m, W/(m K)
kappa_oxide, r_outer = 1.0, L / 2  # side loss through an oxide shell
kappa_electrode = 50.0
alpha = 1e-3                       # resistivity coefficient, 1/K
heat_capacity = 4e6                # J/(m^3 K)
attempt, hop, charge = 1e13, 0.3 * nm, 2
Tp = T0 + dT
beta = Ea / (k * Tp)


def sigma_formula(rise, barrier=Ea):
    return L * (T0 + rise) * np.sqrt(k / (8 * barrier * rise))


def log_rate(x, rise=dT, barrier=Ea):
    """Logarithm of the unexpanded rate relative to the midpoint."""
    peak = T0 + rise
    temperature = peak - rise * (2 * x / L) ** 2
    return -barrier / k * (1 / temperature - 1 / peak)


sigma = sigma_formula(dT)
fwhm = L * Tp * np.sqrt(k * np.log(2) / (Ea * dT))

# --- symbolic curvature of the logarithm of the rate
xs, Ls, Ts, Ds, Es, ks = sp.symbols("x L T_p D E k", positive=True)
curvature = sp.diff(-Es / (ks * (Ts - Ds * (2 * xs / Ls) ** 2)), xs, 2).subs(xs, 0)
assert sp.simplify(-1 / curvature - ks * Ts**2 * Ls**2 / (8 * Es * Ds)) == 0


# --- one-dimensional heat equation by finite volumes, symmetric radius profile
# (accurate only where the radius varies slowly along x)
def heat_solution(radius, voltage):
    n = len(radius) - 1
    h = (L / 2) / n
    area = np.pi * radius**2
    current = voltage / (2 * np.trapezoid(rho / area, dx=h)
                         if hasattr(np, "trapezoid")
                         else 2 * np.trapz(rho / area, dx=h))
    g = kappa * (area[:-1] + area[1:]) / (2 * h)
    source = current**2 * rho / area[:-1] * h
    source[0] /= 2
    bands = np.zeros((3, n))
    bands[0, 1:] = -g[:-1]
    bands[2, :-1] = -g[:-1]
    bands[1] = g
    bands[1, 1:] += g[:-1]
    rise = solve_banded((1, 1), bands, source)
    return T0 + np.append(rise, 0.0), current


voltage = np.sqrt(8 * rho * kappa * dT)
u = np.linspace(0, 1, 2001)
T_straight, current = heat_solution(np.full(u.size, r0), voltage)
assert np.max(np.abs(T_straight - (Tp - dT * u**2))) < 1e-3

# --- width from the unexpanded rate
step = 1e-3 * L
second = (log_rate(step) + log_rate(-step) - 2 * log_rate(0.0)) / step**2
assert abs(1 / np.sqrt(-second) / sigma - 1) < 1e-4
exact_fwhm = 2 * brentq(lambda x: log_rate(x) + np.log(2), 0, L / 2, xtol=1e-16)
assert abs(exact_fwhm * np.sqrt(1 + np.log(2) / beta) / fwhm - 1) < 1e-6


def area_ratio(barrier):
    integral = quad(lambda v: np.exp(log_rate(v * L / 2, dT, barrier)),
                    0, 1, points=[0.1, 0.3], epsabs=1e-12)[0] * L
    return integral / (np.sqrt(2 * np.pi) * sigma_formula(dT, barrier))


for scale in (1, 10):              # remainder must fall as the square of 1/beta
    b = scale * beta
    assert abs(area_ratio(scale * Ea) - (1 - 0.75 / b)) < 3 / b**2

# --- smallest rise with a half-rate point inside the filament
rise_min = 1 / (1 / T0 - k * np.log(2) / Ea) - T0
assert np.exp(log_rate(L / 2, 0.95 * rise_min)) > 0.5
assert np.exp(log_rate(L / 2, 1.05 * rise_min)) < 0.5


# --- narrowest zone at fixed end temperature
def sigma_by_difference(rise):
    return step / np.sqrt(-2 * log_rate(step, rise))


best = minimize_scalar(lambda d: sigma_by_difference(d) / nm,
                       bounds=(50, 1500), method="bounded", options={"xatol": 1e-3})
sigma_min = L * np.sqrt(k * T0 / (2 * Ea))
assert abs(best.x - T0) < 1.0
assert abs(best.fun * nm / sigma_min - 1) < 1e-4


# --- modified heat equations at the same peak temperature
def modified_width(conductivity, heating, loss):
    """Sigma and FWHM; temperature t is in units of Tp."""
    t0 = T0 / Tp

    def equations(v, y, p):
        return np.vstack((y[1] / conductivity(y[0]),
                          -p[0] * heating(y[0]) + loss * (y[0] - t0)))

    def ends(ya, yb, p):
        return np.array([ya[0] - 1, ya[1], yb[0] - t0])

    mesh = np.linspace(0, 1, 201)
    guess = np.vstack((1 - (1 - t0) * mesh**2, -2 * (1 - t0) * mesh))
    sol = solve_bvp(equations, ends, mesh, guess, p=[2 * (1 - t0)],
                    tol=1e-8, max_nodes=20000)
    assert sol.success

    def position(drop):
        return brentq(lambda v: beta * (1 / sol.sol(v)[0] - 1) - drop, 1e-4, 1)

    small = 1e-3
    return position(small) / np.sqrt(2 * small) * L / 2, position(np.log(2)) * L


def one(t):
    return np.ones_like(t)


loss_per_length = 2 * np.pi * kappa_oxide / np.log(r_outer / r0)
a_loss = np.sqrt(loss_per_length / (kappa * np.pi * r0**2)) * L / 2
b_res = np.arccos(1 / (1 + alpha * dT))
cases = [
    ("conductivity prop. to T", lambda t: t, one, 0.0,
     np.sqrt(2 * Tp / (Tp + T0))),
    ("conductivity prop. to 1/T", lambda t: 1 / t, one, 0.0,
     np.sqrt(dT / (Tp * np.log(Tp / T0)))),
    ("side loss to oxide", one, one, a_loss**2,
     np.sinh(a_loss / 2) / (a_loss / 2)),
    ("resistivity rising with T", one,
     lambda t: 1 + alpha * (Tp * t - T0), 0.0, np.sin(b_res / 2) / (b_res / 2)),
]
corrections = []
for name, cond, heat, loss, factor in cases:
    sig_num, fwhm_num = modified_width(cond, heat, loss)
    assert abs(sig_num / sigma / factor - 1) < 1e-3, name
    corrections.append((name, factor, fwhm_num))

# --- spreading resistance of an isothermal disc, checked off centre
# flux density Q/(2 pi r sqrt(r^2-s^2)) on a half-space, units r = Q = kappa = 1


def chord(theta, p):
    root = np.sqrt(1 - (p * np.sin(theta)) ** 2)
    far, near = -p * np.cos(theta) + root, -p * np.cos(theta) - root
    return quad(lambda s: 1 / np.sqrt(s - near), 0, far,
                weight="alg", wvar=(0, -0.5))[0]


for p in (0.0, 0.5):
    disc = quad(chord, 0, 2 * np.pi, args=(p,))[0] / (2 * np.pi) ** 2
    assert abs(disc - 0.25) < 1e-6
contact_ratio = kappa * np.pi * r0 / (kappa_electrode * L)
contact_rise = dT * contact_ratio / (1 + contact_ratio)
contact_factor = sigma_formula(dT) * np.sqrt(1 + contact_ratio) / sigma

# --- field lowering of the barrier for a forward hop
field = voltage / L
lowering = charge * field * hop / 2
field_factor = sigma_formula(dT, Ea - lowering) / sigma


# --- thinning at constant voltage; radius in units of r0, time in r0/v(0)
def thinning_rate(shape):
    potential = cumulative_trapezoid(1 / shape**2, u, initial=0)
    potential /= potential[-1]
    temperature = Tp - dT * potential**2
    return np.exp(-Ea / k * (1 / temperature - 1 / Tp)), temperature


shape = np.ones(u.size)
n_steps, end_time = 500, 0.5
dt = end_time / n_steps
for _ in range(n_steps):
    middle = shape - 0.5 * dt * thinning_rate(shape)[0]
    shape = shape - dt * thinning_rate(middle)[0]
neck_rate, neck_T = thinning_rate(shape)
T_check, neck_current = heat_solution(r0 * shape, voltage)
assert np.max(np.abs(T_check - neck_T)) < 0.05
mean_inverse_area = cumulative_trapezoid(1 / shape**2, u)[-1]
field_ratio = 1 / (shape[0] ** 2 * mean_inverse_area)
neck_sigma = sigma / field_ratio
small = 1e-2
T_small = 1 / (1 / T_check[0] + small * k / Ea)
x_small = np.interp(-T_small, -T_check, u) * L / 2
assert abs(x_small / np.sqrt(2 * small) / neck_sigma - 1) < 0.01
neck_fwhm = np.interp(-0.5, -neck_rate, u) * L
removed = (1 - shape) / (1 - shape[0])
removed_fwhm = np.interp(-0.5, -removed, u) * L
wall_slope = np.max(np.abs(np.gradient(r0 * shape, u * L / 2)))

# --- times
speed = attempt * hop * np.exp(-beta)
thin_time = r0 / speed
thermal_time = heat_capacity * L**2 / (np.pi**2 * kappa)
assert thermal_time < 1e-3 * thin_time
lorenz = np.pi**2 / 3 * k**2
kappa_electron = lorenz * Tp / rho

print(f"Filament length {L/nm:.0f} nm, radius {r0/nm:.0f} nm")
print(f"End temperature {T0:.0f} K, peak rise {dT:.0f} K, peak {Tp:.0f} K")
print(f"Barrier {Ea:.2f} eV; k*Tp = {k*Tp:.5f} eV; Ea/(k*Tp) = {beta:.2f}")
print(f"Resistivity {rho*1e8:.0f} microohm cm, conductivity {kappa:.0f} W/(m K)")
print(f"Voltage {voltage:.3f} V, current {current*1e3:.3f} mA")
print(f"Ea*dT/(k*Tp^2) = {beta*dT/Tp:.2f}")
print(f"sigma = {sigma/nm:.3f} nm; sigma/L = {sigma/L:.4f}")
print(f"Gaussian FWHM = {fwhm/nm:.3f} nm; unexpanded FWHM = {exact_fwhm/nm:.3f} nm")
print(f"Integrated rate / Gaussian value = {area_ratio(Ea):.4f}")
print(f"First-order estimate of that ratio = {1-0.75/beta:.4f}")
print(f"Log of end rate / midpoint rate: true {log_rate(L/2):.2f}, "
      f"Gaussian {-(L/2)**2/(2*sigma**2):.2f}")
print(f"Least rise for a half-rate point inside = {rise_min:.2f} K")
for rise in (100, 200, 300, 400, 600):
    print(f"Peak rise {rise} K: sigma = {sigma_formula(rise)/nm:.3f} nm")
print(f"Minimum found at rise {best.x:.1f} K: sigma = {best.fun:.3f} nm")
print(f"Attempt rate {attempt:.0e} 1/s, hop {hop/nm:.1f} nm, ion charge {charge} e")
print(f"Midpoint wall speed {speed/nm:.3g} nm/s; radius/speed = {thin_time*1e3:.3f} ms")
print(f"Heat capacity {heat_capacity/1e6:.0f} J/(cm^3 K); "
      f"thermal time {thermal_time*1e12:.2f} ps")
print("Corrections at fixed peak temperature:")
for name, factor, width in corrections:
    print(f"  {name}: sigma x {factor:.3f}, FWHM {width/nm:.2f} nm")
print(f"  side-loss inputs: oxide {kappa_oxide:.0f} W/(m K), outer radius "
      f"{r_outer/nm:.0f} nm, a = {a_loss:.3f}")
print(f"  resistivity coefficient {alpha:.0e} 1/K, b = {b_res:.3f}")
print(f"  electrode {kappa_electrode:.0f} W/(m K): contact rise {contact_rise:.0f} K, "
      f"sigma x {contact_factor:.3f}")
print(f"  field {field/1e8:.3f} MV/cm: barrier lowered {lowering*1e3:.1f} meV, "
      f"sigma x {field_factor:.4f}")
print(f"  electronic conductivity at peak (Wiedemann-Franz) {kappa_electron:.2f} W/(m K)")
print(f"Neck at {shape[0]:.2f} of initial radius, constant voltage, one-dimensional estimate:")
print(f"  peak temperature from heat equation {T_check[0]:.1f} K, "
      f"current {neck_current*1e3:.3f} mA")
print(f"  midpoint field / mean field = {field_ratio:.3f}; sigma = {neck_sigma/nm:.3f} nm")
print(f"  rate FWHM {neck_fwhm/nm:.2f} nm; removed-depth FWHM {removed_fwhm/nm:.2f} nm")
print(f"  largest wall slope dr/dx = {wall_slope:.2f}")
print("all assertions hold")
```

Output:

```
Filament length 20 nm, radius 3 nm
End temperature 300 K, peak rise 400 K, peak 700 K
Barrier 1.20 eV; k*Tp = 0.06032 eV; Ea/(k*Tp) = 19.89
Resistivity 400 microohm cm, conductivity 20 W/(m K)
Voltage 0.506 V, current 0.179 mA
Ea*dT/(k*Tp^2) = 11.37
sigma = 2.097 nm; sigma/L = 0.1049
Gaussian FWHM = 4.939 nm; unexpanded FWHM = 4.855 nm
Integrated rate / Gaussian value = 0.9654
First-order estimate of that ratio = 0.9623
Log of end rate / midpoint rate: true -26.52, Gaussian -11.37
Least rise for a half-rate point inside = 4.55 K
Peak rise 100 K: sigma = 2.397 nm
Peak rise 200 K: sigma = 2.119 nm
Peak rise 300 K: sigma = 2.076 nm
Peak rise 400 K: sigma = 2.097 nm
Peak rise 600 K: sigma = 2.202 nm
Minimum found at rise 300.0 K: sigma = 2.076 nm
Attempt rate 1e+13 1/s, hop 0.3 nm, ion charge 2 e
Midpoint wall speed 6.88e+03 nm/s; radius/speed = 0.436 ms
Heat capacity 4 J/(cm^3 K); thermal time 8.11 ps
Corrections at fixed peak temperature:
  conductivity prop. to T: sigma x 1.183, FWHM 5.70 nm
  conductivity prop. to 1/T: sigma x 0.821, FWHM 4.02 nm
  side loss to oxide: sigma x 1.039, FWHM 5.03 nm
  resistivity rising with T: sigma x 0.975, FWHM 4.74 nm
  side-loss inputs: oxide 1 W/(m K), outer radius 10 nm, a = 0.961
  resistivity coefficient 1e-03 1/K, b = 0.775
  electrode 50 W/(m K): contact rise 63 K, sigma x 1.090
  field 0.253 MV/cm: barrier lowered 7.6 meV, sigma x 1.0032
  electronic conductivity at peak (Wiedemann-Franz) 4.28 W/(m K)
Neck at 0.50 of initial radius, constant voltage, one-dimensional estimate:
  peak temperature from heat equation 700.0 K, current 0.129 mA
  midpoint field / mean field = 2.883; sigma = 0.728 nm
  rate FWHM 1.98 nm; removed-depth FWHM 3.36 nm
  largest wall slope dr/dx = 0.57
all assertions hold
```
